# Computing the Ham Reduction Factor for a Linear E-e Jahn-Teller Defect: verification in Python

```python
# Ham reduction factor p of the linear E-e Jahn-Teller problem.
# H = hw*(n1+n2+1) + k*hw*(x*sigma_z + y*sigma_x),  eta = E_JT/hw = k^2/2.
# Spin-orbit term (lam/2)*sigma_y splits the ground vibronic doublet by p*lam.
# Claims: p = 1-4 eta+16 eta^2 (weak), p = (1+3/(2 eta))/(16 eta^2) (strong).
# x, y: dimensionless mode coordinates; n: number of quanta; sigma: Pauli
# matrices of the orbital doublet; j: conserved vibronic angular momentum.
import itertools
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, eigh_tridiagonal

SZ = np.array([[1.0, 0.0], [0.0, -1.0]])
SX = np.array([[0.0, 1.0], [1.0, 0.0]])
SY = np.array([[0.0, -1.0j], [1.0j, 0.0]])


def oscillator_matrices(n_coords, max_quanta):
    """Occupation numbers and coordinate matrices, total quanta <= max."""
    states = [s for s in itertools.product(range(max_quanta + 1), repeat=n_coords)
              if sum(s) <= max_quanta]
    index = {s: i for i, s in enumerate(states)}
    coords = [np.zeros((len(states), len(states))) for _ in range(n_coords)]
    for s, i in index.items():
        for c in range(n_coords):
            raised = s[:c] + (s[c] + 1,) + s[c + 1:]
            if raised in index:
                f = index[raised]
                coords[c][i, f] = coords[c][f, i] = np.sqrt((s[c] + 1) / 2)
    return np.array(states), coords


def vibronic_matrix(energies, couplings, max_quanta, quad=0.0):
    """Product-basis Hamiltonian; quad is used for a single mode only."""
    occ, coords = oscillator_matrices(2 * len(energies), max_quanta)
    diag = np.zeros(len(occ))
    along_z = np.zeros((len(occ), len(occ)))
    along_x = np.zeros_like(along_z)
    for m, (en, k) in enumerate(zip(energies, couplings)):
        x, y = coords[2 * m], coords[2 * m + 1]
        diag += en * (occ[:, 2 * m] + occ[:, 2 * m + 1] + 1)
        along_z += k * en * x
        along_x += k * en * y
        if quad:
            along_z += quad * en * (x @ x - y @ y)
            along_x -= quad * en * (x @ y + y @ x)
    return np.kron(np.eye(2), np.diag(diag)) + np.kron(SZ, along_z) + np.kron(SX, along_x)


def doublet_factor(h):
    """Lowest three levels and |eigenvalue| of sigma_y in the ground doublet."""
    levels, vec = eigh(h, subset_by_index=[0, 2])
    a, b = vec[:, 0].reshape(2, -1), vec[:, 1].reshape(2, -1)
    return levels, abs(a[1] @ b[0] - a[0] @ b[1])


def chain(k, max_quanta, ell=0):
    """Lowest state of the block j = ell + 1/2: energy/hw, <sigma_y>, <n>."""
    i = np.arange(max_quanta - ell + 1)
    link = i[1:]
    off = k * np.sqrt(np.where(link % 2 == 1, (link + 1) // 2 + ell, link // 2))
    e, v = eigh_tridiagonal(i + ell + 1.0, off, select='i', select_range=(0, 0))
    w = v[:, 0] ** 2
    return e[0], np.sum((-1.0) ** i * w), np.sum((i + ell) * w)


def weak_p(eta):
    return 1 - 4 * eta + 16 * eta ** 2


def strong_p(eta):
    return (1 + 1.5 / eta) / (16 * eta ** 2)


# ---- example inputs (energies in meV) ----
hw, ejt, lam, mass_u = 80.0, 40.0, 0.8, 12.0
barrier, strain = 4.0, 0.1
mev = 1e-3 * const.e
mass = mass_u * const.atomic_mass
omega = hw * mev / const.hbar
force = omega * np.sqrt(2 * mass * ejt * mev)
k = force * np.sqrt(const.hbar / (mass * omega)) / (hw * mev)
eta = ejt / hw

# SI surface: locate the trough directly
radius = np.linspace(0, 20e-12, 200001)
sheet = 0.5 * mass * omega ** 2 * radius ** 2 - force * radius
trough = radius[np.argmin(sheet)]
assert abs(-sheet.min() / mev - ejt) < 1e-5 * ejt

# ---- product basis against chains and against a position grid ----
NQ = 20
h0 = vibronic_matrix([hw], [k], NQ)
levels, p = doublet_factor(h0)
e12, p12, n12 = chain(k, NQ)
e32, p32, n32 = chain(k, NQ, 1)
assert abs(levels[1] - levels[0]) < 1e-9 * hw
assert abs(levels[0] / hw - e12) < 1e-10 and abs(p - p12) < 1e-9
assert abs(levels[2] / hw - e32) < 1e-10

npts, step = 27, 0.5
grid = step * (np.arange(npts) - npts // 2)
d = np.arange(npts)[:, None] - np.arange(npts)[None, :]
safe = np.where(d == 0, 1, d)
kin = np.where(d == 0, np.pi ** 2 / 3, 2 * (-1.0) ** np.abs(d) / safe ** 2) / (2 * step ** 2)
gx, gy = [g.ravel() for g in np.meshgrid(grid, grid, indexing='ij')]
one = np.eye(npts)
h_grid = np.kron(np.eye(2), np.kron(kin, one) + np.kron(one, kin)
                 + np.diag(0.5 * (gx ** 2 + gy ** 2)))
h_grid += k * (np.kron(SZ, np.diag(gx)) + np.kron(SX, np.diag(gy)))
levels_grid, p_grid = doublet_factor(h_grid)
assert abs(p_grid - p) < 1e-5 and abs(levels_grid[0] - e12) < 1e-5

# ---- weak limit: remainder must be third order in eta ----
for small in (0.001, 0.002):
    e, pw, _ = chain(np.sqrt(2 * small), 40)
    assert abs(pw - weak_p(small)) < 200 * small ** 3
    assert abs(e - (1 - 2 * small + 2 * small ** 2)) < 50 * small ** 3

# ---- strong limit: remainders must be of the next order in 1/k^2 ----
for k2 in (80.0, 160.0):
    e, ps, ns = chain(np.sqrt(k2), 400)
    e_next = chain(np.sqrt(k2), 400, 1)[0]
    assert abs(ps * 4 * k2 ** 2 - 1 - 3 / k2) < 40 / k2 ** 2
    assert abs((e_next - e) * k2 - 1 - 1.5 / k2) < 20 / k2 ** 2
    assert abs(e + k2 / 2 - 0.5 - 1 / (8 * k2)) < 1 / k2 ** 2
    assert abs(ns - (k2 / 2 - 0.5)) < 1 / k2

# ---- splitting with the full spin-orbit term; no term linear in lam/hw ----
n_vib = len(h0) // 2


def splitting(so, st=0.0):
    h = h0 + np.kron(0.5 * so * SY + 0.5 * st * SZ, np.eye(n_vib))
    e = eigh(h, eigvals_only=True, subset_by_index=[0, 1])
    return e[1] - e[0]


full = splitting(lam)
for factor in (1, 10):
    so = factor * lam
    assert abs(splitting(so) / (p * so) - 1) < (so / hw) ** 2
q = (1 + p) / 2
strained = splitting(lam, strain)
strained_formula = np.hypot(p * lam, q * strain)
assert abs(strained / strained_formula - 1) < 1e-3
assert abs(splitting(0.0, strain) / (q * strain) - 1) < 1e-3

# ---- quadratic coupling at unchanged trough depth ----
ratio = barrier / ejt
g = ratio / (4 - 2 * ratio)
k_quad = np.sqrt(2 * eta * (1 - 2 * g))
rho, phi = np.meshgrid(np.linspace(0, 3, 3001), np.linspace(0, np.pi / 3, 31))
sx, sy = rho * np.cos(phi), rho * np.sin(phi)
lower = hw * (rho ** 2 / 2 - np.hypot(k_quad * sx + g * (sx ** 2 - sy ** 2),
                                    k_quad * sy - 2 * g * sx * sy))
path = lower.min(axis=1)
assert abs(-path.min() - ejt) < 1e-3 and abs(np.ptp(path) - barrier) < 1e-3
p_quad = doublet_factor(vibronic_matrix([hw], [k_quad], NQ, g))[1]
p_quad_small = doublet_factor(vibronic_matrix([hw], [k_quad], 16, g))[1]
assert abs(p_quad - p_quad_small) < 1e-5

# ---- two modes sharing the relaxation energy equally ----
mode_e = [60.0, 100.0]
mode_k = [np.sqrt(2 * (ejt / 2) / en) for en in mode_e]
p_two_small = doublet_factor(vibronic_matrix(mode_e, mode_k, 8))[1]
p_two = doublet_factor(vibronic_matrix(mode_e, mode_k, 10))[1]
assert abs(p_two - p_two_small) < 2e-3

# ---- temperature ----
gap = (e32 - e12) * hw
kt = {t: const.k * t / mev for t in (4, 300)}
upper_4k = 1 / (1 + np.exp(full / kt[4]))
boltz_300 = np.exp(-gap / kt[300])


def quanta_needed(eta_value, rel=1e-4):
    """Smallest cutoff from which p stays within rel of its converged value."""
    kk = np.sqrt(2 * eta_value)
    ref = chain(kk, 300)[1]
    bad = [n for n in range(1, 121) if abs(chain(kk, n)[1] / ref - 1) > rel]
    assert max(bad) < 120
    return max(bad) + 1


print(f"mode energy = {hw:.1f} meV; E_JT = {ejt:.1f} meV")
print(f"bare spin-orbit splitting = {lam:.2f} meV; mass = {mass_u:.1f} u")
print(f"eta = {eta:.3f}; k = {k:.4f} (dimensionless)")
print(f"linear coupling F = {force / const.e * 1e-9:.3f} eV/nm")
print(f"trough radius = {trough * 1e9:.5f} nm")
print("cutoff N, matrix size, p (dimensionless):")
for n in (1, 2, 4, 6, 8, 12):
    hn = vibronic_matrix([hw], [k], n)
    print(f"  N={n:2d} size={len(hn):3d} p={doublet_factor(hn)[1]:.7f}")
print(f"  N={NQ} size={len(h0)} p={p:.7f}")
shift = abs(p - chain(k, 12)[1])
assert shift < 1e-6
print(f"shift of p from N=12 to N={NQ} = {shift:.1e}")
print(f"p from position grid = {p_grid:.7f}")
print(f"ground energy = {levels[0]:.4f} meV; mean quanta = {n12:.4f}")
print("eta, p, weak formula, strong formula (dimensionless):")
for ev in (0.01, 0.05, 0.5, 2.0, 10.0, 40.0):
    pv = chain(np.sqrt(2 * ev), 300)[1]
    print(f"  {ev:5.2f} {pv:.4e} {weak_p(ev):.4e} {strong_p(ev):.4e}")
print("quanta needed for p within 1e-4 relative:")
for ev in (0.5, 5.0, 20.0):
    print(f"  eta={ev:4.1f} N={quanta_needed(ev)}")
print(f"reduced splitting p*lam = {p * lam:.5f} meV")
print(f"same splitting as frequency = {p * lam * mev / const.h * 1e-9:.2f} GHz")
print(f"full-matrix splitting = {full:.5f} meV")
print(f"relative higher-order part = {full / (p * lam) - 1:.2e}")
print(f"quadratic: barrier = {barrier:.1f} meV, g = {g:.5f}, k = {k_quad:.4f}")
print(f"p with quadratic coupling = {p_quad:.5f}")
print(f"relative change of p = {100 * (p_quad / p - 1):.2f} percent")
print(f"two modes: {mode_e[0]:.0f} and {mode_e[1]:.0f} meV, p = {p_two:.5f}")
print(f"two-mode shift from N=8 to N=10 = {abs(p_two - p_two_small):.1e}")
print(f"relative change of p = {100 * (p_two / p - 1):.2f} percent")
print(f"strain factor q = {q:.5f}; bare strain splitting = {strain:.2f} meV")
print(f"splitting with strain: full = {strained:.5f} meV")
print(f"splitting with strain: formula = {strained_formula:.5f} meV")
print(f"first vibronic gap = {gap:.3f} meV; its <sigma_y> = {p32:.4f}")
print(f"thermal energy: 4 K = {kt[4]:.4f} meV, 300 K = {kt[300]:.3f} meV")
print(f"upper spin-orbit branch population at 4 K = {upper_4k:.4f}")
print(f"Boltzmann factor of vibronic gap at 300 K = {boltz_300:.4f}")
print("all good")
```

Printed output:

```
mode energy = 80.0 meV; E_JT = 40.0 meV
bare spin-orbit splitting = 0.80 meV; mass = 12.0 u
eta = 0.500; k = 1.0000 (dimensionless)
linear coupling F = 12.124 eV/nm
trough radius = 0.00660 nm
cutoff N, matrix size, p (dimensionless):
  N= 1 size=  6 p=0.4472136
  N= 2 size= 12 p=0.3333333
  N= 4 size= 30 p=0.2980123
  N= 6 size= 56 p=0.2970269
  N= 8 size= 90 p=0.2970171
  N=12 size=182 p=0.2970170
  N=20 size=462 p=0.2970170
shift of p from N=12 to N=20 = 2.9e-13
p from position grid = 0.2970170
ground energy = 18.6425 meV; mean quanta = 0.5300
eta, p, weak formula, strong formula (dimensionless):
   0.01 9.6153e-01 9.6160e-01 9.4375e+04
   0.05 8.3286e-01 8.4000e-01 7.7500e+02
   0.50 2.9702e-01 3.0000e+00 1.0000e+00
   2.00 3.9547e-02 5.7000e+01 2.7344e-02
  10.00 7.3796e-04 1.5610e+03 7.1875e-04
  40.00 4.0590e-05 2.5441e+04 4.0527e-05
quanta needed for p within 1e-4 relative:
  eta= 0.5 N=6
  eta= 5.0 N=18
  eta=20.0 N=42
reduced splitting p*lam = 0.23761 meV
same splitting as frequency = 57.45 GHz
full-matrix splitting = 0.23761 meV
relative higher-order part = -6.21e-06
quadratic: barrier = 4.0 meV, g = 0.02632, k = 0.9733
p with quadratic coupling = 0.30942
relative change of p = 4.17 percent
two modes: 60 and 100 meV, p = 0.28105
two-mode shift from N=8 to N=10 = 7.9e-08
relative change of p = -5.38 percent
strain factor q = 0.64851; bare strain splitting = 0.10 meV
splitting with strain: full = 0.24630 meV
splitting with strain: formula = 0.24630 meV
first vibronic gap = 48.871 meV; its <sigma_y> = 0.2358
thermal energy: 4 K = 0.3447 meV, 300 K = 25.852 meV
upper spin-orbit branch population at 4 K = 0.3342
Boltzmann factor of vibronic gap at 300 K = 0.1510
all good
```
